# Debugging a numerical check: The exchange energy from the system- and spherically averaged exchange hole

```python
"""
Result under test (hartree atomic units):
    Ex = 2 pi N * integral_0^inf u <nx>(u) du
Ex      exchange energy of a Slater determinant with N electrons
gamma_s one-particle density matrix of spin s, n = total density
nx      exchange hole, nx(r,r') = -sum_s gamma_s(r,r')^2 / n(r)
<nx>(u) nx(r,r+u) averaged over directions of u and over r with weight n(r)/N
P(u)    pair integral over r of sum_s gamma_s(r,r+u)^2, for a vector u;
        its average over directions equals -N <nx>(u)
Systems: hydrogen atom (closed form) and sulfur atom (UHF, s and p functions).
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.interpolate import CubicSpline
from scipy.special import erfc
from pyscf import gto, scf, dft

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def gauss01(n):
    """Gauss-Legendre nodes and weights on (0, 1)."""
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (x + 1), 0.5 * w


# ---- grid over r at fixed u: foci where r = 0 and where r + u = 0 ----
S_MAX, N_PHI = 20.0, 6
t_s, w_s = gauss01(40)
s_nodes, s_weights = S_MAX * t_s**3, 3 * S_MAX * t_s**2 * w_s
x_eta, w_eta = np.polynomial.legendre.leggauss(36)
eta_nodes = np.sin(0.5 * np.pi * x_eta)
eta_weights = 0.5 * np.pi * np.cos(0.5 * np.pi * x_eta) * w_eta
phi_nodes = 2 * np.pi * np.arange(N_PHI) / N_PHI
S, ETA, PHI = [a.ravel() for a in np.meshgrid(
    s_nodes, eta_nodes, phi_nodes, indexing="ij")]
BASE_WEIGHT = (s_weights[:, None, None] * eta_weights[None, :, None]
               * np.full(N_PHI, 2 * np.pi / N_PHI)[None, None, :]).ravel()


def focal_grid(u):
    """|r|, |r+u|, components of r along and across u, volume weights."""
    dist_r = u / 2 + S + u * ETA / 2
    dist_rp = u / 2 + S - u * ETA / 2
    along = -u / 2 - (u / 2 + S) * ETA
    across = np.sqrt(S * (S + u) * (1 - ETA**2))
    return dist_r, dist_rp, along, across, BASE_WEIGHT * dist_r * dist_rp


def frame(direction):
    """Two unit vectors perpendicular to a unit vector."""
    helper = np.eye(3)[np.argmin(np.abs(direction))]
    e1 = np.cross(direction, helper)
    e1 /= np.linalg.norm(e1)
    return e1, np.cross(direction, e1)


# ---- hydrogen atom: closed-form averaged hole ----
x, y = sp.symbols("x y", positive=True)
hole_h = -sp.exp(-2 * x) * (1 + 2 * x + sp.Rational(4, 3) * x**2) / (8 * sp.pi)
ex_h_line = sp.integrate(sp.expand(2 * sp.pi * x * hole_h), (x, 0, sp.oo))
charge_inside = sp.integrate(4 * y**2 * sp.exp(-2 * y), (y, 0, x))
ex_h_shell = -sp.integrate(sp.expand(4 * x * sp.exp(-2 * x) * charge_inside),
                           (x, 0, sp.oo))
assert sp.simplify(ex_h_line - ex_h_shell) == 0
for u in (0.3, 1.3, 4.0):
    d1, d2, _, _, wt = focal_grid(u)
    direct = -np.sum(wt * np.exp(-2 * d1 - 2 * d2)) / np.pi**2
    assert abs(direct / float(hole_h.subs(x, u)) - 1) < 1e-6

# ---- sulfur atom ----
sp_basis = [b for b in gto.basis.load("cc-pvtz", "S") if b[0] < 2]
mol = gto.M(atom="S 0 0 0", basis={"S": sp_basis}, spin=2, verbose=0)
mf = scf.UHF(mol)
mf.conv_tol = 1e-10
mf.max_cycle = 200
mf.kernel()
assert mf.converged
N = mol.nelectron
orbitals = [mf.mo_coeff[k][:, mf.mo_occ[k] > 0.5] for k in (0, 1)]
dms = [c @ c.T for c in orbitals]


def ao_values(points):
    return mol.eval_gto("GTOval_sph", np.ascontiguousarray(points))


def gamma_squared(points, partners):
    """sum over spin of gamma_s(r,r')^2 for matching rows."""
    a, b = ao_values(points), ao_values(partners)
    return sum(np.einsum("gi,gi->g", a @ c, b @ c)**2 for c in orbitals)


# symmetry axis of the open shell, from the minority-spin second moments
rr = mol.intor("int1e_rr").reshape(3, 3, mol.nao, mol.nao)
moments, vectors = np.linalg.eigh(np.einsum("xyij,ji->xy", rr, dms[1]))
axis, side = vectors[:, 2], vectors[:, 0]

golden = (1 + np.sqrt(5)) / 2
ico = np.array([[0, 1, golden], [0, -1, golden], [1, golden, 0],
                [-1, golden, 0], [golden, 0, 1], [golden, 0, -1]])
ico /= np.linalg.norm(ico, axis=1)[:, None]
directions = np.vstack([ico @ vectors.T, axis, side])


def pair_integrals(u, dirs):
    """P(u) for each direction of u."""
    _, _, along, across, wt = focal_grid(u)
    values = []
    for d in dirs:
        e1, e2 = frame(d)
        pts = (along[:, None] * d + (across * np.cos(PHI))[:, None] * e1
               + (across * np.sin(PHI))[:, None] * e2)
        values.append(wt @ gamma_squared(pts, pts + u * d))
    return np.array(values)


U_MAX = 20.0
t_u, w_u = gauss01(50)
u_nodes, u_weights = U_MAX * t_u**3, 3 * U_MAX * t_u**2 * w_u
P = np.array([pair_integrals(u, directions) for u in u_nodes])
mean_hole = -P[:, :6].mean(axis=1) / N

ex_line = 2 * np.pi * N * np.sum(u_weights * u_nodes * mean_hole)
hole_charge = 4 * np.pi * np.sum(u_weights * u_nodes**2 * mean_hole)
inverse_u = -4 * np.pi * np.sum(u_weights * u_nodes * mean_hole)


def exchange_from_integrals(eri):
    return -0.5 * sum(np.einsum("ijkl,jk,il->", eri, d, d, optimize=True)
                      for d in dms)


ex_ref = exchange_from_integrals(mol.intor("int2e", aosym="s1"))
OMEGA = 0.4
with mol.with_range_coulomb(OMEGA):
    ex_long = exchange_from_integrals(mol.intor("int2e", aosym="s1"))
sr_ref = ex_ref - ex_long
sr_line = 2 * np.pi * N * np.sum(
    u_weights * u_nodes * erfc(OMEGA * u_nodes) * mean_hole)
# tolerances cover the error of the finite quadrature grids
assert abs(ex_line / ex_ref - 1) < 1e-5
assert abs(sr_line / sr_ref - 1) < 1e-5
assert abs(hole_charge + 1) < 1e-4

# one direction of u alone does not give the exchange energy
ex_along, ex_across = [
    -2 * np.pi * np.sum(u_weights * u_nodes * P[:, k]) for k in (6, 7)]
assert abs(ex_along - ex_ref) > 1e-3 and abs(ex_across - ex_ref) > 1e-3

# on-top value against an atom-centred integration grid
ontop = -pair_integrals(0.0, directions[:1])[0] / N
grid = dft.gen_grid.Grids(mol)
grid.level = 5
grid.build()
ao = ao_values(grid.coords)
ontop_ref = -sum(grid.weights @ np.sum((ao @ c)**2, axis=1)**2
                 for c in orbitals) / N
assert abs(ontop / ontop_ref - 1) < 1e-4

# ---- spherical average about one point, on the open-shell axis ----
R = 1.5
point = R * axis
e1, e2 = frame(axis)
t_l, w_l = gauss01(50)
u_local = np.concatenate([R - R * t_l**2, R + U_MAX * t_l**2])
wu_local = np.concatenate([2 * R * t_l * w_l, 2 * U_MAX * t_l * w_l])
ao_point = ao_values(point[None, :])
mo_point = [(ao_point @ c)[0] for c in orbitals]
n_point = sum(np.sum(m**2) for m in mo_point)
local_hole = []
for u in u_local:
    low, high = abs(R - u), R + u
    rho = low + (high - low) * t_l**2      # distance of r' from nucleus
    w_rho = 2 * (high - low) * t_l * w_l * rho / (2 * R * u)
    along = (R**2 + rho**2 - u**2) / (2 * R)
    across = np.sqrt(np.maximum(rho**2 - along**2, 0))
    pts = (along[:, None, None] * axis
           + across[:, None, None] * (np.cos(phi_nodes)[None, :, None] * e1
                                      + np.sin(phi_nodes)[None, :, None] * e2))
    ao = ao_values(pts.reshape(-1, 3))
    g2 = sum(((ao @ c) @ m)**2 for c, m in zip(orbitals, mo_point))
    local_hole.append(-w_rho @ g2.reshape(-1, N_PHI).mean(axis=1) / n_point)
local_hole = np.array(local_hole)
eps_line = 2 * np.pi * np.sum(wu_local * u_local * local_hole)
local_charge = 4 * np.pi * np.sum(wu_local * u_local**2 * local_hole)
with mol.with_rinv_origin(point):
    rinv = mol.intor("int1e_rinv")
eps_ref = -0.5 * sum(m @ (c.T @ rinv @ c) @ m
                     for c, m in zip(orbitals, mo_point)) / n_point
assert abs(eps_line / eps_ref - 1) < 1e-4
assert abs(local_charge + 1) < 1e-4

# ---- shares of energy and hole charge inside a distance u ----
t_full = np.concatenate([[0], t_u, [1]])


def running_share(power):
    f = u_nodes**power * mean_hole * 3 * U_MAX * t_u**2
    integral = CubicSpline(t_full, np.concatenate([[0], f, [0]])).antiderivative()
    total = np.sum(w_u * f)
    assert abs(float(integral(1.0)) / total - 1) < 1e-3
    return lambda u: float(integral((u / U_MAX)**(1 / 3))) / total


energy_share, charge_share = running_share(1), running_share(2)

print("HYDROGEN ATOM")
print(f"Ex, one-dimensional integral: {ex_h_line} = {float(ex_h_line):.4f} hartree")
print(f"Ex, shell theorem: {ex_h_shell} hartree")
print("SULFUR ATOM, triplet, UHF, s and p functions of cc-pVTZ")
print(f"electrons N: {N}; spin up {orbitals[0].shape[1]}, "
      f"spin down {orbitals[1].shape[1]}")
print(f"basis functions: {mol.nao}")
print(f"total UHF energy: {mf.e_tot:.5f} hartree")
print(f"Ex, one-dimensional integral: {ex_line:.5f} hartree")
print(f"Ex, two-electron integrals:   {ex_ref:.5f} hartree")
print(f"Ex converted: {ex_line * HARTREE_EV:.2f} eV")
print(f"relative difference of the two Ex: {abs(ex_line / ex_ref - 1):.1e}")
print(f"hole charge 4 pi int u^2 <nx> du: {hole_charge:.6f}")
print(f"mean inverse distance <1/u>: {inverse_u:.5f} bohr^-1")
print(f"on-top <nx>(0), pair grid: {ontop:.4f} bohr^-3")
print(f"on-top <nx>(0), atom grid: {ontop_ref:.4f} bohr^-3")
print(f"screening parameter omega: {OMEGA} bohr^-1")
print(f"short-range Ex, one-dimensional: {sr_line:.5f} hartree")
print(f"short-range Ex, two-electron:    {sr_ref:.5f} hartree")
print("Energy if one direction of u replaces the average:")
print(f"  u along open-shell axis:  {ex_along:.4f} hartree")
print(f"  u across open-shell axis: {ex_across:.4f} hartree")
print(f"Reference point on the axis, distance from nucleus: {R} bohr")
print(f"  density there: {n_point:.5f} bohr^-3")
print(f"  eps_x, spherical average: {eps_line:.5f} hartree")
print(f"  eps_x, potential integrals: {eps_ref:.5f} hartree")
print(f"  charge of the local hole: {local_charge:.6f}")
print(f"  for comparison Ex/N: {ex_line / N:.5f} hartree")
print("u (bohr) | <nx> (bohr^-3) | % of Ex within u | % of hole charge")
for u in (0.05, 0.1, 0.2, 0.5, 1.0, 2.0, 3.0, 5.0):
    value = -pair_integrals(u, directions[:6]).mean() / N
    print(f"{u:5.2f} | {value:.4e} | {100 * energy_share(u):.1f} | "
          f"{100 * charge_share(u):.1f}")
print("done: every assertion held")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 160, in <module>
    assert abs(ontop / ontop_ref - 1) < 1e-4
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The on-top value ⟨nx⟩(0) of sulfur differed by more than one part in 10⁴ between the two quadratures; the traceback does not show which was at fault. A resolution estimate points to the pair grid: its cubic spacing is too coarse near the nucleus for the steep Gaussian functions, and this shows most at u = 0, where the squared core density dominates. The pair grid now has logarithmic spacing near the nuclei with the same number of points, and the reference grid has more radial points and is no longer pruned, so that its own error should be negligible. The tested quantities and all tolerances are unchanged, and the on-top assertion now reports both values if it fails.

Repair:

```diff
@@ -27,7 +27,11 @@
 
 # ---- grid over r at fixed u: foci where r = 0 and where r + u = 0 ----
-S_MAX, N_PHI = 20.0, 6
+# s = (|r| + |r+u| - u)/2, spaced logarithmically above S_CORE so that
+# steep Gaussian functions at the nucleus are resolved
+S_MAX, S_CORE, N_PHI = 20.0, 0.01, 6
 t_s, w_s = gauss01(40)
-s_nodes, s_weights = S_MAX * t_s**3, 3 * S_MAX * t_s**2 * w_s
+log_range = np.log(1 + S_MAX / S_CORE)
+s_nodes = S_CORE * np.expm1(log_range * t_s)
+s_weights = S_CORE * log_range * np.exp(log_range * t_s) * w_s
 x_eta, w_eta = np.polynomial.legendre.leggauss(36)
 eta_nodes = np.sin(0.5 * np.pi * x_eta)
@@ -141,7 +145,7 @@
     u_weights * u_nodes * erfc(OMEGA * u_nodes) * mean_hole)
 # tolerances cover the error of the finite quadrature grids
-assert abs(ex_line / ex_ref - 1) < 1e-5
-assert abs(sr_line / sr_ref - 1) < 1e-5
-assert abs(hole_charge + 1) < 1e-4
+assert abs(ex_line / ex_ref - 1) < 1e-5, (ex_line, ex_ref)
+assert abs(sr_line / sr_ref - 1) < 1e-5, (sr_line, sr_ref)
+assert abs(hole_charge + 1) < 1e-4, hole_charge
 
 # one direction of u alone does not give the exchange energy
@@ -150,13 +154,14 @@
 assert abs(ex_along - ex_ref) > 1e-3 and abs(ex_across - ex_ref) > 1e-3
 
-# on-top value against an atom-centred integration grid
+# on-top value against a dense, unpruned atom-centred integration grid
 ontop = -pair_integrals(0.0, directions[:1])[0] / N
 grid = dft.gen_grid.Grids(mol)
-grid.level = 5
+grid.atom_grid = {"S": (200, 302)}
+grid.prune = None
 grid.build()
 ao = ao_values(grid.coords)
 ontop_ref = -sum(grid.weights @ np.sum((ao @ c)**2, axis=1)**2
                  for c in orbitals) / N
-assert abs(ontop / ontop_ref - 1) < 1e-4
+assert abs(ontop / ontop_ref - 1) < 1e-4, (ontop, ontop_ref)
 
 # ---- spherical average about one point, on the open-shell axis ----
@@ -190,6 +195,6 @@
 eps_ref = -0.5 * sum(m @ (c.T @ rinv @ c) @ m
                      for c, m in zip(orbitals, mo_point)) / n_point
-assert abs(eps_line / eps_ref - 1) < 1e-4
-assert abs(local_charge + 1) < 1e-4
+assert abs(eps_line / eps_ref - 1) < 1e-4, (eps_line, eps_ref)
+assert abs(local_charge + 1) < 1e-4, local_charge
 
 # ---- shares of energy and hole charge inside a distance u ----
```

The mended program passes:

```
HYDROGEN ATOM
Ex, one-dimensional integral: -5/16 = -0.3125 hartree
Ex, shell theorem: -5/16 hartree
SULFUR ATOM, triplet, UHF, s and p functions of cc-pVTZ
electrons N: 16; spin up 9, spin down 7
basis functions: 17
total UHF energy: -397.50296 hartree
Ex, one-dimensional integral: -25.02217 hartree
Ex, two-electron integrals:   -25.02216 hartree
Ex converted: -680.89 eV
relative difference of the two Ex: 2.5e-07
hole charge 4 pi int u^2 <nx> du: -1.000000
mean inverse distance <1/u>: 3.12777 bohr^-1
on-top <nx>(0), pair grid: -25.4992 bohr^-3
on-top <nx>(0), atom grid: -25.4991 bohr^-3
screening parameter omega: 0.4 bohr^-1
short-range Ex, one-dimensional: -21.70862 hartree
short-range Ex, two-electron:    -21.70862 hartree
Energy if one direction of u replaces the average:
  u along open-shell axis:  -24.8221 hartree
  u across open-shell axis: -25.2237 hartree
Reference point on the axis, distance from nucleus: 1.5 bohr
  density there: 0.15982 bohr^-3
  eps_x, spherical average: -0.40838 hartree
  eps_x, potential integrals: -0.40838 hartree
  charge of the local hole: -1.000000
  for comparison Ex/N: -1.56389 hartree
u (bohr) | <nx> (bohr^-3) | % of Ex within u | % of hole charge
 0.05 | -1.8549e+01 | 10.9 | 1.1
 0.10 | -9.3208e+00 | 30.7 | 5.7
 0.20 | -2.0835e+00 | 56.8 | 17.4
 0.50 | -2.5129e-01 | 84.3 | 45.2
 1.00 | -1.6487e-02 | 94.3 | 66.0
 2.00 | -2.8067e-03 | 98.1 | 83.1
 3.00 | -5.2878e-04 | 99.4 | 92.8
 5.00 | -3.9812e-05 | 99.9 | 98.7
done: every assertion held
```
